# Dissipated work as relative entropy: what erasing a bit reveals about the arrow of time

A memory cell is driven by a control voltage, and the drive spends more work than the free energy it stores. The excess measures how well one snapshot distinguishes the process from its time reverse. This tutorial derives that statement twice and applies it to the erasure of one bit in a model memory-oxide cell.

## Setup and result

Let $z=(q_1,p_1,q_2,p_2,\dots)$ hold all positions and momenta of the cell and of the surroundings it interacts with during $0\le t\le\tau$. Together they form an isolated classical system, apart from a control parameter $\lambda(t)$ in the Hamiltonian $H(z;\lambda)$. The star reverses all momenta, and $H(z^*;\lambda)=H(z;\lambda)$. Write $\beta=1/k_BT$ and let $dz$ be the phase-space volume in fixed units that make it dimensionless. Define

$$Z(\lambda)=\int e^{-\beta H(z;\lambda)}dz,\qquad F(\lambda)=-k_BT\ln Z(\lambda),\qquad \rho_{\rm eq}(z;\lambda)=\frac{e^{-\beta H(z;\lambda)}}{Z(\lambda)} .$$

- **Forward process:** start from $\rho_{\rm eq}(z;\lambda(0))$ and run $\lambda(t)$. The density is $\rho_F(z,t)$.
- **Reverse process:** start from $\rho_{\rm eq}(z;\lambda(\tau))$ at the same $T$ and run $\lambda_R(s)=\lambda(\tau-s)$. The density is $\rho_R(z,s)$.

The work $W$ is the energy given to the isolated system by the change of $\lambda$, and $\Delta F=F(\lambda(\tau))-F(\lambda(0))$. The relative entropy, with natural logarithm, is $D[\rho\|\sigma]=\int\rho\ln(\rho/\sigma)\,dz$. The result is, for every $t$ between 0 and $\tau$,

$$\boxed{\;\langle W\rangle-\Delta F=k_BT\,D\big[\rho_F(z,t)\,\big\|\,\rho_R(z^*,\tau-t)\big]\;}$$

## Derivation 1: follow one trajectory

**Step 1: the forward density.** Let $z_t$ be a forward trajectory. By Liouville's theorem the flow preserves phase-space volume, so the density is constant along it:

$$\rho_F(z_t,t)=\rho_F(z_0,0)=\frac{e^{-\beta H(z_0;\lambda(0))}}{Z(\lambda(0))}.$$

**Step 2: the reversed trajectory.** Set $\tilde q(s)=q(\tau-s)$ and $\tilde p(s)=-p(\tau-s)$. Since $H$ is even in the momenta, $\partial H/\partial p$ is odd and $\partial H/\partial q$ is even in them. Hence

$$\frac{d\tilde q}{ds}=-\dot q(\tau-s)=-\frac{\partial H}{\partial p}(q,p)=\frac{\partial H}{\partial p}(\tilde q,\tilde p),\qquad
\frac{d\tilde p}{ds}=\dot p(\tau-s)=-\frac{\partial H}{\partial q}(\tilde q,\tilde p),$$

with $\lambda(\tau-s)=\lambda_R(s)$ in $H$. These are Hamilton's equations of the reverse process. Its trajectory starts at $z_\tau^*$ and passes $z_t^*$ at time $s=\tau-t$. Liouville's theorem now gives

$$\rho_R(z_t^*,\tau-t)=\rho_R(z_\tau^*,0)=\frac{e^{-\beta H(z_\tau;\lambda(\tau))}}{Z(\lambda(\tau))}.$$

**Step 3: the ratio.** The system is isolated, so $W=H(z_\tau;\lambda(\tau))-H(z_0;\lambda(0))$. Also $Z(\lambda(\tau))/Z(\lambda(0))=e^{-\beta\Delta F}$. Dividing the two densities gives

$$\frac{\rho_F(z_t,t)}{\rho_R(z_t^*,\tau-t)}=e^{\beta(W-\Delta F)} .\tag{1}$$

**Step 4: the average.** The point $z_t$ fixes its whole trajectory, and so fixes $W$. Take the logarithm of (1) and average over $\rho_F(z,t)$. The left side becomes $D$ and the right side $\beta(\langle W\rangle-\Delta F)$, which is the result.

## Derivation 2: follow the ensemble

This route uses no individual trajectory. It combines a free-energy balance with a conservation law for relative entropy.

**Step 1: a free energy for any density.** Define

$$A[\rho;\lambda]=\int\rho\,(H+k_BT\ln\rho)\,dz .$$

Insert $H=F-k_BT\ln\rho_{\rm eq}$ to obtain

$$A[\rho;\lambda]=F(\lambda)+k_BT\,D[\rho\|\rho_{\rm eq}(\lambda)] .\tag{2}$$

**Step 2: its change is the mean work.** With $\{A,B\}=\sum_i(\partial_{q_i}A\,\partial_{p_i}B-\partial_{p_i}A\,\partial_{q_i}B)$, the Liouville equation is $\partial_t\rho=\{H,\rho\}$. Integration by parts, with vanishing boundary terms, gives

$$\int g\,\{H,\rho\}\,dz=-\int\rho\,\{H,g\}\,dz .\tag{3}$$

For $g=H$ the right side is zero. For $g=\ln\rho$ it is $-\int\{H,\rho\}dz=0$, so $\int\rho\ln\rho\,dz$ is constant. What remains is

$$\frac{d}{dt}A[\rho_F;\lambda]=\dot\lambda\int\rho_F\,\frac{\partial H}{\partial\lambda}\,dz ,$$

the mean power of the drive. At a sudden jump of $\lambda$ the density is continuous, and the jump of $\int\rho_FH\,dz$ is the mean work. Thus $A$ grows by $\langle W\rangle$ in total. It starts at $F(\lambda(0))$, where $D=0$ in (2). Equation (2) at $t=\tau$ then gives

$$\langle W\rangle-\Delta F=k_BT\,D[\rho_F(\tau)\|\rho_{\rm eq}(\lambda(\tau))] .\tag{4}$$

**Step 3: move to an earlier time.** Let $\sigma(z,t)$ solve the same equation $\partial_t\sigma=\{H,\sigma\}$ with the final condition $\sigma(z,\tau)=\rho_{\rm eq}(z;\lambda(\tau))$. Normalization and (3) with $g=\ln(\rho_F/\sigma)$ give

$$\begin{aligned}\frac{d}{dt}D[\rho_F\|\sigma]
&=\int\{H,\rho_F\}\ln\frac{\rho_F}{\sigma}\,dz-\int\frac{\rho_F}{\sigma}\{H,\sigma\}\,dz\\
&=-\int\{H,\rho_F\}\,dz+\int\frac{\rho_F}{\sigma}\{H,\sigma\}\,dz-\int\frac{\rho_F}{\sigma}\{H,\sigma\}\,dz=0 .\end{aligned}$$

So (4) equals $k_BT\,D[\rho_F(t)\|\sigma(t)]$ at each $t$.

**Step 4: identify the reference density.** Set $r(z,t)=\rho_R(z^*,\tau-t)$. Reversing momenta changes the sign of a Poisson bracket, because each term has one momentum derivative. Reversing time changes the sign of $\partial_t$. The two signs cancel:

$$\partial_t r(z,t)=-\{H,\rho_R\}(z^*,\tau-t)=\{H,r\}(z,t),$$

where $H$ is taken at $\lambda_R(\tau-t)=\lambda(t)$. At $t=\tau$, $r=\rho_{\rm eq}(z^*;\lambda(\tau))=\rho_{\rm eq}(z;\lambda(\tau))$. Thus $r$ and $\sigma$ obey the same equation and the same final condition, so $r=\sigma$. This completes the second derivation.

## What each route assumes

Both routes assume canonical starts at one temperature, isolated Hamiltonian dynamics between 0 and $\tau$, a Hamiltonian even in the momenta, and finite averages.

| | Derivation 1 | Derivation 2 |
|---|---|---|
| Object followed | One trajectory | The density |
| Specific premises | Trajectories exist, are unique and preserve volume | Densities are positive and differentiable, boundary terms vanish, the Liouville equation has a unique solution |
| Where momentum reversal enters | Step 2, before the ratio (1) | Step 4, after the endpoint formula (4) |
| Extra output | The ratio (1) for each $z$ | The free-energy balance (2) |

Formula (4) therefore does not need $H$ to be even in the momenta.

## Reading the arrow of time

Suppose a snapshot $z$ comes with equal prior probability from the forward process at $t$ or from the reverse process at $\tau-t$, with momenta reversed in the second case. Bayes' rule and (1) give

$$\ln\frac{P(\text{forward}\,|\,z)}{P(\text{reverse}\,|\,z)}=\beta(W-\Delta F).$$

Averaged over forward snapshots, these log-odds equal the dissipated work in units of $k_BT$.

## Partial data give a lower bound

Let a readout record only $y=g(z)$. Let $P_F(y)$ and $P_R(y)$ be its distributions under $\rho_F(z,t)$ and $\rho_R(z^*,\tau-t)$. Integrating (1) over all $z$ with the same $y$ gives

$$\frac{P_R(y)}{P_F(y)}=\big\langle e^{-\beta(W-\Delta F)}\,\big|\,y\big\rangle .$$

Jensen's inequality, $-\ln\langle e^{-X}\rangle\le\langle X\rangle$, followed by an average over $P_F$, yields

$$\langle W\rangle-\Delta F\;\ge\;k_BT\,D[P_F\|P_R] .\tag{5}$$

Equality holds when $y$ determines $W$. At $t=\tau$ the reference is the equilibrium distribution of $y$ at $\lambda(\tau)$, so (5) becomes

$$\langle W\rangle-\Delta F\ge k_BT\,D[P_\tau\|P_{\rm eq}] .$$

## A check at intermediate times

Take an isolated oscillator, $H=p^2/2M+Kx^2/2-gx$. The force $g$ is switched on at $t=0$ and off at $t=\tau$, so $\Delta F=0$. Let $\omega=\sqrt{K/M}$ and $a=g/K$. The forward density stays Gaussian with variances $k_BT/K$ and $Mk_BT$, and its means are

$$\bar x=a(1-\cos\omega t),\qquad \bar p=M\omega a\sin\omega t .$$

The protocol is its own reverse. The reference density therefore has means $a(1-\cos\omega(\tau-t))$ and $-M\omega a\sin\omega(\tau-t)$. For Gaussians with equal variances, $D$ is half the sum of the squared mean differences, each divided by its variance:

$$k_BT\,D=\tfrac12Ka^2\Big\{[\cos\omega(\tau-t)-\cos\omega t]^2+[\sin\omega t+\sin\omega(\tau-t)]^2\Big\}=Ka^2(1-\cos\omega\tau).$$

The time $t$ has dropped out. The mean work is $g\,\bar x(\tau)=Ka^2(1-\cos\omega\tau)$, in agreement. The first bracket is the share visible in position alone. It vanishes at $t=\tau/2$, where the momentum carries the whole difference.

## Erasing one bit

Consider a model memory-oxide cell whose bit is the sign of a dimensionless polar displacement $q$. The equilibrium distribution of $q$, with all other coordinates integrated out, is

$$p_0(q)\propto e^{-\beta U(q)},\qquad U(q)=E_b(q^2-1)^2 .$$

A gate pulse adds $-fq$ to the full Hamiltonian, where $f>0$ is an energy. The equilibrium distribution becomes $p_f(q)\propto e^{-\beta(U-fq)}$. The pulse switches on at $t=0$ and off at $t=\tau$. The model assumes a hold so long that $q$ has the distribution $p_f$ at mid-hold and at $\tau$, whatever its initial value $q_0$.

The cell starts with equal chances of 0 ($q<0$) and 1 ($q>0$), and the pulse drives it toward 1. The two jumps give the work

$$W=f(q_\tau-q_0),\qquad\langle W\rangle=f\langle q\rangle_f,\qquad\Delta F=0,$$

since $\langle q\rangle_0=0$ by symmetry.

**Snapshots of $q$.** The protocol is its own reverse. At $t=0$ the forward distribution is $p_0$ and the reference is $p_f$. At $t=\tau$ they are interchanged. With $C=\langle e^{\beta fq}\rangle_0$ we have $\ln(p_f/p_0)=\beta fq-\ln C$, so

$$D[p_0\|p_f]=\ln C,\qquad D[p_f\|p_0]=\beta f\langle q\rangle_f-\ln C .$$

Their sum is $\beta\langle W\rangle$. At mid-hold both distributions are $p_f$, and $q$ alone shows no arrow of time.

**Two readings.** The joint distribution of $(q_0,q_\tau)$ is $p_0(q_0)p_f(q_\tau)$ forward and $p_f(q_0)p_0(q_\tau)$ in the reference. Its relative entropy is the sum above. The pair determines $W$, so (5) becomes an equality.

**The final bit alone.** Let $\varepsilon$ be the probability of finding $q<0$ at the end. The equilibrium probabilities without the pulse are 1/2 each, hence

$$\langle W\rangle\ge k_BT\,[\ln2+\varepsilon\ln\varepsilon+(1-\varepsilon)\ln(1-\varepsilon)] .$$

For $\varepsilon\to0$ this becomes Landauer's bound $k_BT\ln2$. The inequality needs the premises of (5), a cyclic protocol and a symmetric start, but not the long hold.

**Numbers.** Take $T=$ 300 K, an assumed barrier $E_b=$ 0.2 eV and an assumed pulse energy $f=$ 0.08 eV. The integrals are evaluated over $|q|\le5/2$. The model gives $\langle q\rangle_f=$ 1.02, an erasure error $\varepsilon=$ 0.00248 and a mean work of 81.6 meV. Landauer's bound at this temperature is 17.9 meV.

| Recorded data | $k_BT\,D$ (meV) | Share of $\langle W\rangle$ (%) |
|---|---|---|
| $q$ at the start | 62.1 | 76.1 |
| $q$ at mid-hold | 0 | 0 |
| $q$ at the end | 19.5 | 23.9 |
| Bit at the end | 17.5 | 21.4 |
| $q$ at start and end | 81.6 | 100 |

The complete phase-space point gives the full $\langle W\rangle$ at every time, including mid-hold. The information missing from $q$ at that moment is carried by the other coordinates and momenta and by their correlations with $q$.